# Third-neighbour spring aliasing in a four-cell phonon supercell: a program that tests the result

```python
"""Result under test: a chain with first- and third-neighbour springs K1, K3,
treated in a periodic four-cell supercell, gives exact phonons at commensurate
wavevectors, but K3 is folded onto K1, so interpolated phonons are wrong:
  true stiffness         m w^2 = 2 K1 (1-cos t) + 2 K3 (1-cos 3t)
  interpolated stiffness m w^2 = 2 (K1+K3) (1-cos t)
Symbols: m mass, w angular frequency, t = q d phase per cell, d spacing.
Stiffness values are in N/m. Springs are given as {neighbour order: constant}.
"""
import numpy as np
from scipy import constants as const


def force_constants(cells, springs, moved=0):
    """Minus the forces on a ring after unit displacement of one atom."""
    u = np.zeros(cells)
    u[moved] = 1.0
    force = np.zeros(cells)
    for i in range(cells):
        for order, k in springs.items():
            j = (i + order) % cells
            pull = k * (u[j] - u[i])
            force[i] += pull
            force[j] -= pull
    return -force


def interpolate(column, t):
    """Fourier sum with nearest images; equally near images share equally."""
    cells = len(column)
    total = np.zeros_like(t)
    for j, phi in enumerate(column):
        if phi == 0.0:
            continue
        nearest = min(j, cells - j)
        images = [r for r in (j, j - cells) if abs(r) == nearest]
        total += phi * np.mean([np.cos(r * t) for r in images], axis=0)
    return total


def analytic(t, springs):
    return sum(2 * k * (1 - np.cos(r * t)) for r, k in springs.items())


# Rough model values in the regime of planes in copper
mass_u, d_nm, K1, K3 = 63.5, 0.18, 50.0, 2.0
mass = mass_u * const.atomic_mass
d = d_nm * 1e-9
springs = {1: K1, 3: K3}


def thz(stiffness):
    return np.sqrt(np.maximum(stiffness, 0) / mass) / (2 * np.pi * 1e12)


# Dispersion: diagonalize a finite ring and compare with the formula
ring = np.array([force_constants(12, springs, i) for i in range(12)])
ring_t = 2 * np.pi * np.arange(12) / 12
assert np.allclose(np.linalg.eigvalsh(ring),
                   np.sort(analytic(ring_t, springs)), atol=1e-10)

# Long ring: its own commensurate wavevectors supply the reference curve
big = 1200
t = 2 * np.pi * np.arange(big // 2 + 1) / big
true = interpolate(force_constants(big, springs), t)
c = np.cos(t)
assert np.allclose(true, 2 * (1 - c) * (K1 + K3 * (1 + 2 * c)**2), atol=1e-10)

# Four-cell supercell: folded constants and exact commensurate phonons
four = force_constants(4, springs)
Ksum = K1 + K3
assert np.allclose(four, [2 * Ksum, -Ksum, 0, -Ksum])
hess4 = np.array([force_constants(4, springs, i) for i in range(4)])
eig4 = np.linalg.eigvalsh(hess4)
t4 = 2 * np.pi * np.arange(4) / 4
assert np.allclose(eig4, np.sort(analytic(t4, springs)), atol=1e-10)

# Commensurate exactness for springs of longer range
long_range = {1: 50.0, 2: -3.0, 3: 2.0, 5: 0.2, 6: 0.4, 7: -0.1}
hess_long = np.array([force_constants(4, long_range, i) for i in range(4)])
assert np.allclose(np.linalg.eigvalsh(hess_long),
                   np.sort(analytic(t4, long_range)), atol=1e-10)

# Interpolation and its error
interp = interpolate(four, t)
error = true - interp
assert np.allclose(interp, 2 * Ksum * (1 - c), atol=1e-10)
assert np.allclose(error, 8 * K3 * np.sin(t)**2 * c, atol=1e-10)
peak = 16 * K3 / (3 * np.sqrt(3))
assert abs(np.max(np.abs(error)) / peak - 1) < 1e-4  # finite grid spacing
assert abs(abs(c[np.argmax(np.abs(error))]) - 1 / np.sqrt(3)) < 5e-3
zeros = np.flatnonzero(np.abs(error) < 1e-9)
assert list(zeros) == [0, big // 4, big // 2]

# Sound velocities: slope at the smallest wavevector against the formulas
v_true = d * np.sqrt((K1 + 9 * K3) / mass)
v_interp = d * np.sqrt(Ksum / mass)
for curve, v in ((true, v_true), (interp, v_interp)):
    slope = d * np.sqrt(curve[1] / mass) / t[1]
    assert abs(slope / v - 1) < 1e-4  # curvature over one grid step

# Different chains, identical four-cell forces
assert np.allclose(four, force_constants(4, {1: Ksum}))
assert not np.allclose(true, analytic(t, {1: Ksum}))

# Missed instability, and the stability limit K3 = -K1/9
soft = {1: K1, 3: -6.0}
soft_true = interpolate(force_constants(big, soft), t)
soft_interp = interpolate(force_constants(4, soft), t)
assert soft_true.min() < -1e-2 and soft_interp[1:].min() > 0
safe = interpolate(force_constants(big, {1: K1, 3: -5.0}), t)
assert safe[1:].min() > 0

# Supercell size, including the shared boundary constant of six cells
size_error = {}
for cells in range(3, 9):
    curve = interpolate(force_constants(cells, springs), t)
    size_error[cells] = np.max(np.abs(curve - true))
    assert (size_error[cells] < 1e-9) == (cells >= 6)
five = force_constants(5, springs)
assert np.allclose(five, [2 * Ksum, -K1, -K3, -K3, -K1])

# Three-cell plus four-cell frequencies recover both springs
hess3 = np.array([force_constants(3, springs, i) for i in range(3)])
K1_found = np.linalg.eigvalsh(hess3)[-1] / 3
K3_found = eig4[-1] / 4 - K1_found
assert np.allclose([K1_found, K3_found], [K1, K3])

# A second-neighbour spring is recovered by four cells with sharing
second = {1: K1, 2: -3.0}
assert np.allclose(interpolate(force_constants(4, second), t),
                   interpolate(force_constants(big, second), t), atol=1e-10)

# Neglected effect: a fifth-neighbour spring
K5 = 0.2
with_fifth = interpolate(force_constants(big, {**springs, 5: K5}), t)
v_fifth = d * np.sqrt((K1 + 9 * K3 + 25 * K5) / mass)
slope5 = d * np.sqrt(with_fifth[1] / mass) / t[1]
assert abs(slope5 / v_fifth - 1) < 1e-4

# Neglected effect: Morse anharmonicity in finite displacements
alpha_nm, u_nm = 14.0, 0.001
alpha, u = alpha_nm * 1e9, u_nm * 1e-9


def morse_slope(x):
    return K1 / alpha * (np.exp(-alpha * x) - np.exp(-2 * alpha * x))


one_sided = morse_slope(u) / (K1 * u) - 1
two_sided = (morse_slope(u) - morse_slope(-u)) / (2 * K1 * u) - 1
assert abs(one_sided / (-1.5 * alpha * u) - 1) < 0.02  # next order in alpha*u
assert abs(two_sided / (7 * (alpha * u)**2 / 6) - 1) < 0.01


# Neglected effect: temperature. Classical isothermal stiffness = kT/variance
# for an unbroken bond: the stretch is cut off at 12 sigma
def thermal_variance_ratio(temperature):
    kT = const.k * temperature
    sigma = np.sqrt(kT / K1)
    x = np.linspace(-12 * sigma, 12 * sigma, 20001)
    depth = K1 / (2 * alpha**2)
    weight = np.exp(-depth * (1 - np.exp(-alpha * x))**2 / kT)
    weight /= weight.sum()
    mean = np.sum(weight * x)
    return np.sum(weight * (x - mean)**2) / sigma**2


T = 300.0
T_low = 3.0
expansion = 5.5 * alpha**2 * const.k * T_low / K1
assert abs((thermal_variance_ratio(T_low) - 1) / expansion - 1) < 0.02
thermal_stiffness = 1 / thermal_variance_ratio(T)
f_edge = thz(true[-1])
quantum_ratio = const.h * f_edge * 1e12 / (const.k * T)

print(f"Mass: {mass_u:.1f} u = {mass:.4e} kg")
print(f"Plane spacing d: {d_nm:.2f} nm")
print(f"Springs K1, K3: {K1:.1f}, {K3:.1f} N/m")
print("Four-cell force constants j=0..3 (N/m):", np.round(four, 6) + 0.0)
print("Five-cell force constants j=0..4 (N/m):", np.round(five, 6) + 0.0)
print("Four-cell eigenvalues m w^2 (N/m):", np.round(eig4, 6) + 0.0)
print("q d/(2 pi) | true THz | interpolated THz | interpolated-true THz")
for fraction in (0, 1/16, 1/8, 3/16, 1/4, 1/3, 3/8, 1/2):
    n = round(fraction * big)
    ft, fi = thz(true[n]), thz(interp[n])
    print(f"  {fraction:.4f}  {ft:.4f}  {fi:.4f}  {fi-ft+0.0:+.4f}")
df = thz(interp) - thz(true)
worst = np.argmax(np.abs(df))
print(f"Largest frequency error on the grid: {df[worst]:+.4f} THz")
print(f"  at q d/(2 pi) = {t[worst]/(2*np.pi):.4f}")
print(f"Largest error in m w^2: {peak:.4f} N/m")
print(f"  at q d/(2 pi) = {np.arccos(1/np.sqrt(3))/(2*np.pi):.4f}"
      f" and {np.arccos(-1/np.sqrt(3))/(2*np.pi):.4f}")
print(f"Zone-edge phonon energy: {const.h*f_edge*1e15/const.e:.2f} meV")
print(f"True sound velocity: {v_true:.1f} m/s")
print(f"Interpolated sound velocity: {v_interp:.1f} m/s")
print(f"Sound velocity error: {100*(v_interp/v_true-1):.2f} %")
print("Supercell cells: largest |error in m w^2| on the grid (N/m)")
for cells, value in size_error.items():
    print(f"  {cells}: {value:.4f}")
print(f"Springs from 3- and 4-cell runs: {K1_found:.4f}, {K3_found:.4f} N/m")
print(f"Unstable case K3: {soft[3]:.1f} N/m; limit -K1/9: {-K1/9:.3f} N/m")
print(f"  lowest true m w^2 on the grid: {soft_true.min():.4f} N/m")
print(f"  at q d/(2 pi) = {t[np.argmin(soft_true)]/(2*np.pi):.4f}")
print(f"  four-cell m w^2 there: {soft_interp[np.argmin(soft_true)]:.4f} N/m")
print(f"Neglected fifth-neighbour spring: {K5:.1f} N/m")
print(f"  change of true sound velocity: {100*(v_fifth/v_true-1):+.2f} %")
print(f"Morse range parameter: {alpha_nm:.1f} /nm; displacement: {u_nm} nm")
print(f"  one-sided spring error, stretched bond: {100*one_sided:+.3f} %")
print(f"  two-sided spring error: {100*two_sided:+.4f} %")
print(f"Temperature of use: {T:.0f} K; h nu/kT at zone edge: {quantum_ratio:.2f}")
print(f"  thermal stiffness change, unbroken bond: {100*(thermal_stiffness-1):+.1f} %")
print(f"  velocity change if sound were isothermal, K1-only chain: "
      f"{100*(np.sqrt(thermal_stiffness)-1):+.1f} %")
print("verified")
```

It prints:

```
Mass: 63.5 u = 1.0544e-25 kg
Plane spacing d: 0.18 nm
Springs K1, K3: 50.0, 2.0 N/m
Four-cell force constants j=0..3 (N/m): [104. -52.   0. -52.]
Five-cell force constants j=0..4 (N/m): [104. -50.  -2.  -2. -50.]
Four-cell eigenvalues m w^2 (N/m): [  0. 104. 104. 208.]
q d/(2 pi) | true THz | interpolated THz | interpolated-true THz
  0.0000  0.0000  0.0000  +0.0000
  0.0625  1.5562  1.3790  -0.1772
  0.1250  2.9456  2.7051  -0.2405
  0.1875  4.0839  3.9272  -0.1567
  0.2500  4.9983  4.9983  +0.0000
  0.3333  6.0028  6.1217  +0.1189
  0.3750  6.4258  6.5306  +0.1049
  0.5000  7.0687  7.0687  +0.0000
Largest frequency error on the grid: -0.2411 THz
  at q d/(2 pi) = 0.1192
Largest error in m w^2: 6.1584 N/m
  at q d/(2 pi) = 0.1520 and 0.3480
Zone-edge phonon energy: 29.23 meV
True sound velocity: 4571.0 m/s
Interpolated sound velocity: 3997.3 m/s
Sound velocity error: -12.55 %
Supercell cells: largest |error in m w^2| on the grid (N/m)
  3: 8.0000
  4: 6.1583
  5: 8.0000
  6: 0.0000
  7: 0.0000
  8: 0.0000
Springs from 3- and 4-cell runs: 50.0000, 2.0000 N/m
Unstable case K3: -6.0 N/m; limit -K1/9: -5.556 N/m
  lowest true m w^2 on the grid: -0.1121 N/m
  at q d/(2 pi) = 0.0375
  four-cell m w^2 there: 2.4314 N/m
Neglected fifth-neighbour spring: 0.2 N/m
  change of true sound velocity: +3.61 %
Morse range parameter: 14.0 /nm; displacement: 0.001 nm
  one-sided spring error, stretched bond: -2.077 %
  two-sided spring error: +0.0229 %
Temperature of use: 300 K; h nu/kT at zone edge: 1.13
  thermal stiffness change, unbroken bond: -9.3 %
  velocity change if sound were isothermal, K1-only chain: -4.8 %
verified
```
